Scattering Matrices for Thick Gate Stacks: Where Transfer Matrices Lose Precision

**Result**

An electron tunnels through layers with decay constants κ_j and thicknesses d_j. Let G = Σ κ_j d_j, so that the transmission T is roughly exp(−2G), and let ε ≈ 10⁻¹⁶ be the relative rounding error of the arithmetic. If the layers are joined by composing scattering matrices, the numbers that enter contain decaying exponentials alone, and for one channel, or for incidence in a channel that feeds the most slowly decaying wave, a small T does not by itself cost relative accuracy; the remaining limits, near-resonance, thresholds, symmetry-decoupled channels and underflow, are named below. An ordinary transfer-matrix product contains growing exponentials, and what this costs depends on the quantity taken from it:

- for one channel, the forward amplitude 1/M₁₁ stays accurate away from sharp resonances, where it loses digits about as fast as scattering matrices do;
- the reverse amplitude M₂₂ − M₂₁M₁₂/M₁₁ has a relative error of order ε exp(2G);
- for coupled channels with different decay rates, the inverse of the block M₁₁ can fail as well.

For an 18 nm gate stack treated below, T is about 10⁻⁵⁰. The reverse formula returns rounding residue, 10¹⁷ in the run shown.

**Conventions**

The wave function obeys

−C (ψ'/m)' + Vψ = Eψ,  C = ħ²/2mₑ = 0.0381 eV nm²,

with m in electron masses. In Rydberg atomic units C = 1. At an interface ψ and ψ'/m are continuous. In a layer with constant V and m,

ψ = a exp(ikz) + b exp(−ikz),  k = √[m(E − V)/C],  y = k/m,

where z is measured from the interface in question. For E < V we take k = iκ with κ > 0, so that a belongs to the wave decaying to the right. Since ψ'/m = iy(a − b) at z = 0, matching amplitudes a, b on the left to c, f on the right gives

a + b = c + f,  a − b = ρ(c − f),  ρ = y_R/y_L.

Half the sum and half the difference of these equations are

a = Ac + Bf,  b = Bc + Af,  A = (1 + ρ)/2,  B = (1 − ρ)/2.

The incoming waves are a and f. Solving for the outgoing ones, c = (a − Bf)/A and b = (B/A)a + (A − B²/A)f. The interface therefore has

t = 1/A,  r = B/A,  r' = −B/A,  t' = A − B²/A,

where primes denote incidence from the right.

**One barrier by hand**

Take C = m = 1 and choose E halfway up the barrier so that k = 1 outside and κ = 1 inside. Then y = 1 outside and y = i inside.

At the first interface ρ = i, so A = (1 + i)/2 and B = (1 − i)/2. Hence

t₁ = 2/(1 + i) = 1 − i,  r₁' = −(1 − i)/(1 + i) = i.

At the second interface ρ = 1/i = −i, so A = (1 − i)/2 and B = (1 + i)/2. Hence

t₂ = 1 + i,  r₂ = (1 + i)/(1 − i) = i.

Crossing the barrier multiplies a wave by p = exp(−d). Referred to the second interface, the first one transmits p t₁ and reflects p²r₁'. A wave inside can be reflected back and forth any number of times, which gives a geometric series:

t = t₂ [1 + p²r₁'r₂ + (p²r₁'r₂)² + …] p t₁ = t₂ p t₁/(1 − p²r₁'r₂).

With t₂t₁ = 2 and r₁'r₂ = −1,

t = 2p/(1 + p²) = 1/cosh d.

For a thick barrier p is small, the denominator tends to 1, and t ≈ 2p. No large number has appeared.

Now take the same barrier by transfer matrices, which express the amplitudes on the left through those on the right. With g = exp(d), the layer contributes diag(g, 1/g), placed between the two interface matrices:

M₁₁ = [(1+i)(1−i)g + (1−i)(1+i)/g]/4 = (g + 1/g)/2 = cosh d
M₁₂ = [(1+i)²g + (1−i)²/g]/4 = i(g − 1/g)/2 = i sinh d
M₂₁ = [(1−i)²g + (1+i)²/g]/4 = −i sinh d
M₂₂ = [(1−i)(1+i)g + (1+i)(1−i)/g]/4 = cosh d

With nothing incident from the right, a = M₁₁c, so t = 1/M₁₁ = 1/cosh d. With nothing incident from the left, 0 = M₁₁c + M₁₂f, and the wave leaving on the left is

b = M₂₁c + M₂₂f = (M₂₂ − M₂₁M₁₂/M₁₁) f.

Here (−i)(i) = 1, so

t' = cosh d − sinh²d/cosh d = 1/cosh d.

The two amplitudes are equal algebraically, but not in rounded arithmetic. Let g = 1000. Then cosh d = 500.0005 and sinh²d/cosh d = 499.9985, and their difference is 0.002. With four significant digits both terms become 500.0 and the difference is zero. The next available value, 0.1, would be fifty times too large. The forward formula gives 1/500.0 = 0.002 with the same four digits, because M₁₁ is a sum of positive terms.

**The error law**

For any one-channel stack, the matrix of a layer has determinant 1 and that of an interface has determinant A² − B² = ρ. The product of all ρ is y_R/y_L for the outer leads, so

t' = det M/M₁₁ = (y_R/y_L) t.

The current carried by a propagating wave is proportional to Im(ψ*ψ'/m) = y|a|². Therefore

T = (y_R/y_L)|t|²,  T' = (y_L/y_R)|t'|² = T.

Both directions transmit equally, so any disagreement between them is numerical.

For a thick stack the entries of M are of size exp(G) and carry absolute errors of order ε exp(G). The amplitude t' is of size exp(−G). Hence

relative error of t' ~ ε exp(G)/exp(−G) = ε exp(2G).

The digits are gone when T has fallen to about ε. Beyond that point the computed value is the rounding residue, of size ε exp(G), and the apparent transmission ε² exp(2G) rises with thickness. Using the known determinant in place of the subtraction removes this fault for one channel. It does not help with the next one.

**Several channels**

A lateral corrugation of the potential couples waves with different in-plane momentum. V becomes a real symmetric matrix W, the same equation holds for a vector ψ, and each layer is diagonalised as W = U w Uᵀ. Each eigenvalue w gives its own k and y, now collected in diagonal matrices. With Q = U_Lᵀ U_R, continuity reads

a + b = Q(c + f),  y_L(a − b) = Q y_R(c − f).

Multiplying the second equation by y_L⁻¹ and taking half the sum and half the difference gives the previous form with matrices:

A = (Q + y_L⁻¹Q y_R)/2,  B = (Q − y_L⁻¹Q y_R)/2,
t = A⁻¹,  r = BA⁻¹,  r' = −A⁻¹B,  t' = A − BA⁻¹B.

The inverse exists away from thresholds, where some y vanishes. To see this, write

A = ½ y_L⁻¹ (y_L + Q y_R Qᵀ) Q.

Every y is either positive or i times a positive number. Multiplied by exp(−iπ/4), it has a positive real part. For any nonzero vector v, the number v†(y_L + Q y_R Qᵀ)v times exp(−iπ/4) then has a positive real part too, so the bracket cannot send v to zero.

To compose a left part 1 with a right part 2, let x and s be the right-going and left-going waves between them. For incidence from the left,

x = t₁a + r₁'s,  s = r₂x,

so x = D t₁a with D = (1 − r₁'r₂)⁻¹, the matrix form of the geometric series. It follows that

t = t₂ D t₁,  r = r₁ + t₁' r₂ D t₁.

For incidence f from the right, x = r₁'s and s = r₂x + t₂'f. Then x = D r₁'t₂'f, and

r' = r₂' + t₂ D r₁' t₂',  t' = t₁'(1 + r₂ D r₁') t₂'.

The algorithm starts with t = t' = 1 and r = r' = 0. Before each new interface it crosses the current layer with p = exp(ikd), |p| ≤ 1:

t → p t,  r' → p r' p,  t' → t' p.

It then composes with the interface. For incidence in channel 1,

T = Σₙ Re(y_R,n) |t_n1|²/y_L,1.

Accuracy can suffer when 1 − r₁'r₂ is nearly singular. This happens near a quasi-bound level between the two parts, and also near a threshold with no level present: as k → 0 in a layer both reflections tend to −1. For a single barrier with C = m = V = d = 1 the relative error of T is about 5×10⁻¹¹ at V − E = 10⁻¹², and the scheme fails at E = V. With several channels, accuracy is also lost for incidence in a steeply decaying channel that symmetry decouples from a gentle one. Rounding in U mixes the two at order ε, so a spurious amplitude of order ε exp(−G₁) competes with the true exp(−G₂). In a three-channel example with a mirror symmetry the relative error of T is 2×10⁻³ at G₂ − G₁ = 35, and T is too large by more than twelve orders at 53. Such symmetry blocks must be treated separately. The range of floating-point numbers also remains a limit: for extremely thick stacks t underflows, and its logarithm must be carried separately.

The transfer product gives t as the inverse of the block M₁₁. A model block shows the danger. Let two channels grow by g₁ and g₂ ≫ g₁, and let the modes be rotated by a small angle with sine σ and cosine γ:

M₁₁ = [ γ²g₁ + σ²g₂ , σγ(g₂ − g₁) ; σγ(g₂ − g₁) , σ²g₁ + γ²g₂ ].

Its determinant is g₁g₂, but it is formed by subtracting products of size σ²γ²g₂². The relative error of the determinant is therefore of order

ε σ²γ² g₂/g₁.

Once this exceeds 1, the gentle channel, which carries nearly all the current, is lost. The computed determinant is then rounding residue. Usually it is too large in magnitude and the transmission comes out too small; it can also cancel to exactly zero, so that the block appears singular. If σ = 0 the matrix is diagonal and nothing is lost. If the rotation acts on one side only, the determinant is γ²g₁g₂ + σ²g₁g₂ and nothing cancels either. The cause is therefore growth at unequal rates with mixing both before and after it.

**A gate stack on MoS₂**

The stack is 3 nm hBN, 3 nm Al₂O₃ and 12 nm HfO₂ between a monolayer MoS₂ channel and a metal, with 1 V across the insulators. The band offsets from the channel state are 2.3, 2.8 and 2.0 eV, the masses 0.5, 0.3 and 0.2, and the permittivities 3.5, 9 and 20. All are rough typical values. Energies are counted from the channel state.

Without interface charge the displacement is continuous, so the voltage divides in proportion to d/ε_r, that is as 0.857 : 0.333 : 0.600. The drops are 0.479, 0.186 and 0.335 V. At the mid-layer band edges 2.06, 2.23 and 1.17 eV,

κ = √(mV/C) = 5.20, 4.19 and 2.48 nm⁻¹,
G ≈ 15.6 + 12.6 + 29.7 = 57.9.

The factor exp(−2G) is about 10⁻⁵⁰·³. The full calculation gives log₁₀T = −49.78; the difference comes mainly from the interface factors.

Each sloping band edge is replaced by steps of thickness h at their midpoint values. Over a thin step the linear deviation from the midpoint averages out, which leaves an error of order h³ per step and h² in total. This requires κh ≪ 1. Compared with direct integration of the differential equation, ln T is too high by 2.1×10⁻³ with 8 steps per layer. Successive doublings from 4 to 256 steps reduce the error by factors of 2.20, 3.21, 3.76, 3.94, 3.98 and 4.00. The first factors are well below 4, and there κh in the HfO₂ starts at 7.4. The rounding study below keeps 8 steps throughout, so this discretisation error does not enter it.

Now scale all thicknesses together, with the band edges held fixed. The thinnest stacks are then numerical test cases only: the hBN field is 8 MV/cm at 3.6 nm and 16 MV/cm at 1.8 nm, at or above breakdown. The reference is a 120-digit solution for the same steps.

thickness | G | log₁₀T, reference | log₁₀T, reverse formula
3.6 nm | 11.57 | −9.59 | −9.59
5.4 nm | 17.35 | −14.61 | −14.65
7.2 nm | 23.14 | −19.64 | −11.83
12.6 nm | 40.49 | −34.71 | 1.99
18.0 nm | 57.84 | −49.78 | 17.05

At 5.4 nm, ε exp(2G) is of order 0.1, and T is off by about 8 %. From 7.2 nm on, the reverse result is rounding residue. Its typical size grows with thickness until it exceeds the physical limit of 1, but the individual figures shift by an order of magnitude with the order of operations, and the residue can cancel to exactly zero. Over ten thicknesses the logarithm of the relative amplitude error rises with G at a slope of 1.975, against the predicted 2. Scattering matrices and 1/M₁₁ both reproduce the reference T to a few parts in 10¹⁵.

For two channels, add a lateral corrugation of period 1.2 nm, with a chosen coupling of 0.1 eV in all the insulators. This is a test model, not the moiré of aligned MoS₂ on hBN. That pattern has a similar period but a wave number of 6.0 instead of 5.2 nm⁻¹, and its potential decays away from the interface. With the coupling confined to the hBN, or decaying as exp(−2πz/1.2 nm), the inverse of M₁₁ stays accurate to 10⁻¹⁴. At 18 nm the decay exponents differ by 54. The reference is log₁₀T = −49.74, while the inverse of M₁₁ gives −59.48, too small by about ten orders of magnitude; being rounding residue, that figure shifts with the order of operations. Two channels are a truncation: coupling to both signs of the in-plane momentum moves the reference to −49.70. At 9 nm, where the exponents differ by 27, the two agree to the printed digits. They also agree at 18 nm when the coupling is set to zero, as the model block predicts. Scattering matrices keep the relative error below 10⁻¹⁴ in all these cases.

**From transmission to leakage**

The channel electron is bound, not incident from a lead. Model the channel as a well of width w = 0.65 nm and m = 1, with a hard wall on its far side. The wave must vanish there, which requires

1 + r exp(2ikw) = 0.

Write r = |r| exp(iφ) and θ = 2kw + φ, and let the energy be E − iΓ/2. For small Γ the modulus condition is |r| exp(Γθ'/2) = 1, with θ' = dθ/dE. Since |r|² = 1 − T, this gives Γ ≈ T/θ'. Neglecting dφ/dE and using dk/dE = m/(2Ck),

Γ ≈ ħνT,  ħν = Ck/(mw).

This ν is the velocity divided by 2w. For the stack at a tenth of its thickness, the complex root gives a width 0.87 times this estimate; the neglected phase delay would have to lengthen the round trip by about 15 % to account for it.

With k = π/w, ħν = 0.283 eV and ν = 4.3×10¹⁴ s⁻¹. For an assumed 10¹³ electrons per cm² (1 V across this stack induces only 3×10¹²), the coherent current density eνnT is about 10⁻⁴¹ A/cm², far too small to measure. The choice k = π/w is the level only for an infinite barrier. For the full stack the condition above puts the level near −0.19 eV, where log₁₀T = −53.0 and the current density is about 10⁻⁴⁴ A/cm².

A trap at the electron's energy splits the path into parts with transmissions T₁ and T₂. Treat it as a planar well between them. Near resonance the composition rule has

1 − r₁'r₂ exp(2ikw) ≈ (T₁ + T₂)/2 − iθ'(E − E₀),

T(E) ≈ T₁T₂/{[(T₁ + T₂)/2]² + θ'²(E − E₀)²}.

Integrating this Lorentzian with 1/θ' ≈ ħν gives the area

∫T dE ≈ 2πħν T₁T₂/(T₁ + T₂).

For a supply of electrons spread over energies wider than the line, the smaller transmission controls the result. In the thin stack the computed area is 0.79 times this formula; with the full θ', including the reflection phases, the ratio is 1.005.

In the full stack, among the step boundaries inside the HfO₂, the best trap lies 7.5 nm from the channel and 1.29 eV below the local band edge. There log₁₀T₁ = −27.6 and log₁₀T₂ = −21.9, so the step from the channel is the slower one. This is the boundary nearest the channel, hence the edge of the search and not a true optimum; on a 0.075 nm grid the optimum lies near 6.2 nm, with a factor 10⁻²⁵·¹, about 25 orders above the coherent T. The two-step factor, 10⁻²⁷·⁶, exceeds the coherent T by 22 orders of magnitude. It is an elastic estimate that leaves out trap density and phonons, and it presumes a continuum of incoming energies or incoherent steps. It does not describe the single coherent level of the hard-wall model. With the trap at 7.5 nm tuned exactly to that level at −0.19 eV, the two states mix and Γ/ħν = 10⁻²⁴·², about T₂/2, where the two-step factor is 10⁻²⁹·⁰. About 2 meV off alignment Γ/ħν falls to 10⁻⁴⁸·⁸.

**Beside a real device**

The fields, 1.6, 0.62 and 0.28 MV/cm, lie below rough breakdown values of 8, 7 and 4 MV/cm. The physical value of T is nevertheless uncertain by many orders:

- Masses 20 % larger lower log₁₀T by 4.8.
- The parabolic κ is used 1 to 2.3 eV below the band edges. The two-band form κ² = mV(1 − V/E_g)/C, with rough gaps of 6.0, 6.8 and 5.7 eV, raises log₁₀T by about 7.
- An image-force lowering of 0.24 eV, the peak value at the hBN field, raises it by 4.2 if applied to every barrier. This overstates the effect: a 1/x image potential from both faces of the stack, with optical permittivity 4, raises it by only 1.0 to 1.3.
- A Boltzmann average at 300 K gives 10⁻³⁶, mostly from energies near 2.06 eV, above the HfO₂ edge but below the Al₂O₃ edge. It assumes a continuum of energies, which a monolayer does not strictly have.
- MoS₂ electrons sit at the K valley. If that in-plane momentum K were conserved and κ became √(κ² + K²), log₁₀T would fall by a further 164. This number shows a direction only: CK²/m is 13 to 34 eV, several times the gaps, far outside the range of a parabolic band. Disorder and lattice scattering relax this condition.

The coherent model also leaves out traps, and here the two-step estimate for a planar trap layer lies 22 to 25 orders above the coherent barrier factor. The coherent T is thus a sound benchmark for the algorithm, not a forecast of gate leakage. The remaining values are in the numerical output.

Computed results

```
hbar^2/(2 m_e) = 0.038100 eV nm^2; kT = 0.02585 eV
voltage across insulators = 1.0 V; channel width = 0.65 nm
channel well bottom = -0.8900 eV; metal bottom = -6.0 eV
hBN: d=3 nm, offset=2.3 eV, m=0.5, eps=3.5, edge 2.300 to 1.821 eV
  field = 1.60 MV/cm, rough breakdown = 8 MV/cm
Al2O3: d=3 nm, offset=2.8 eV, m=0.3, eps=9.0, edge 2.321 to 2.135 eV
  field = 0.62 MV/cm, rough breakdown = 7 MV/cm
HfO2: d=12 nm, offset=2.0 eV, m=0.2, eps=20.0, edge 1.335 to 1.000 eV
  field = 0.28 MV/cm, rough breakdown = 4 MV/cm
log10 T, differential equation = -49.784997
steps per layer: 4, 8, 16, 32, 64, 128, 256
ln(T_stair/T): 4.71e-03, 2.14e-03, 6.67e-04, 1.77e-04, 4.50e-05, 1.13e-05, 2.83e-06
ratio at each doubling: 2.20, 3.21, 3.76, 3.94, 3.98, 4.00
kappa*h in HfO2: 7.43 at 4 steps, 0.116 at 256 steps
One channel, 8 steps per layer; columns: thickness nm, G, log10 T (120
digits), rel. error of T by S, by 1/M11, log10 T by reverse formula
    1.8   5.78   -4.562 1.1e-15 1.1e-16    -4.56
    3.6  11.57   -9.589 2.0e-15 4.4e-16    -9.59
    5.4  17.35  -14.614 1.6e-15 1.6e-15   -14.65
    7.2  23.14  -19.639 1.1e-16 6.7e-16   -11.83
    9.0  28.92  -24.664 6.7e-16 2.7e-15    -6.94
   10.8  34.70  -29.688 2.2e-16 1.1e-15    -1.52
   12.6  40.49  -34.712 2.2e-15 8.9e-16     1.99
   14.4  46.27  -39.736 0.0e+00 3.1e-15     8.11
   16.2  52.06  -44.760 2.0e-15 8.9e-16    13.46
   18.0  57.84  -49.784 1.3e-15 2.4e-15    17.05
slope of ln(reverse amplitude error) against G = 1.975
Two channels, corrugation period = 1.2 nm; columns: coupling eV,
thickness nm, G2-G1, log10 T (120 digits), log10 T by M11^-1, error S
  0.1   4.5  13.50  -12.091  -12.091 6.7e-15
  0.1   9.0  26.99  -24.643  -24.643 9.1e-15
  0.1  18.0  53.99  -49.741  -59.475 7.1e-15
  0.0  18.0  53.91  -49.784  -49.784 1.3e-15
thin-stack level -0.1946 eV, width 2.564e-06 eV, width/(hbar nu T) = 0.866
thin-stack trap peak -0.282 eV, area 1.716e-03 eV, area/two-step formula = 0.794
attempt frequency = 4.304e+14 1/s; sheet density = 1e+13 cm^-2
full stack: log10 T = -49.78, log10 J/(A/cm^2) = -40.9
thermal average at 300 K: log10 T = -36.3, main energy = 2.06 eV
image lowering (optical eps 4) = 0.240 eV, change of log10 T = +4.23
masses +20%: change of log10 T = -4.77
K momentum = 13.26 1/nm; if conserved, change of log10 T = -164
best HfO2 trap: 7.5 nm from channel, 1.29 eV below band edge
trap steps: log10 T1 = -27.6, log10 T2 = -21.9, two-step log10 T = -27.6
```
